# Weak-field Hall factor of warped heavy holes from Fermi-contour curvature: test program

```python
"""Weak-field Hall factor of warped two-dimensional heavy holes.

Result under test:  r = p e R_H = 4 A_k A_l / (closed integral of l ds)^2,
                    A_l = (1/2) closed integral of curvature * l^2 ds.
A_k : k-space area inside the Fermi contour;  s : arc length in k-space
l   : mean free path, directed along the outward normal (velocity)
p   : hole density;  R_H : Hall coefficient;  mu : mobility
eps, lam : cos(4 theta) amplitudes of support function and free path,
           where theta is the direction of the contour normal.
The independent road solves the Boltzmann equation in a magnetic field.
Contours and velocities are stored as complex numbers x + i y.
Lengths are in nm and energies in eV unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const

KIN = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # eV nm^2
HBAR_EVS = const.hbar / const.e
KB_EV = const.k / const.e


def derivative_matrix(n):
    """Spectral derivative on n equally spaced points of a 2 pi period."""
    freq = np.fft.fftfreq(n) * n
    if n % 2 == 0:
        freq[n // 2] = 0.0
    return np.fft.ifft(1j * freq[:, None] * np.fft.fft(np.eye(n), axis=0),
                       axis=0).real


def geometry(k):
    """Enclosed area, arc length per point, turning angle per point."""
    n = len(k)
    d = derivative_matrix(n)
    dk = d @ k
    d2k = d @ dk
    du = 2 * np.pi / n
    area = 0.5 * np.sum((np.conj(k) * dk).imag) * du
    turn = (np.conj(dk) * d2k).imag / np.abs(dk)**2 * du
    return area, np.abs(dk) * du, turn


def hall_curvature(k, l):
    area, ds, turn = geometry(k)
    return 4 * area * 0.5 * np.sum(l**2 * turn) / np.sum(l * ds)**2


def hall_boltzmann(k, normal, l, mu_b=1e-5):
    """Hall factor from the full field equation at mobility*field = mu_b."""
    n = len(k)
    d = derivative_matrix(n)
    speed = np.abs(d @ k)
    du = 2 * np.pi / n
    area = 0.5 * np.sum((np.conj(k) * (d @ k)).imag) * du
    b = 2 * area * mu_b / np.sum(l * speed * du)
    phi = np.linalg.solve(np.eye(n) - b * (l / speed)[:, None] * d,
                          l * normal)
    s_xx = np.sum(speed * normal.real * phi.real) * du
    s_xy = np.sum(speed * normal.real * phi.imag) * du
    return area * s_xy / (b * (s_xx**2 + s_xy**2))


def two_harmonic(eps, lam):
    return ((1 - 7.5 * eps**2) * (1 + lam**2 / 2)
            / (1 - 7.5 * eps * lam)**2)


# ---- tests on analytic contours ------------------------------------------
theta = 2 * np.pi * np.arange(128) / 128
unit = np.exp(1j * theta)


def harmonic_case(eps, lam):
    h = 1 + eps * np.cos(4 * theta)
    dh = -4 * eps * np.sin(4 * theta)
    return hall_boltzmann((h + 1j * dh) * unit, unit,
                          1 + lam * np.cos(4 * theta))


for eps_t, lam_t in [(0.03, 0.0), (0.03, -0.1), (0.03, 0.1), (-0.05, 0.2)]:
    assert abs(harmonic_case(eps_t, lam_t)
               - two_harmonic(eps_t, lam_t)) < 1e-6

# The Hall factor is below one only inside the predicted window of lam/eps.
window = (-15 - np.sqrt(240), -15 + np.sqrt(240))
for ratio in (-31.0, -30.0, 0.45, 0.55):
    inside = window[0] < ratio < window[1]
    assert (harmonic_case(0.002, 0.002 * ratio) < 1) == inside

# Constant free path: isoperimetric quotient, from a fine polygon.
rng = np.random.default_rng(4)
for _ in range(12):
    a, c = rng.uniform(-0.02, 0.02, 2)
    b8 = rng.uniform(-0.005, 0.005)

    def support_contour(t):
        h = 1 + a*np.cos(4*t) + c*np.sin(4*t) + b8*np.cos(8*t)
        dh = -4*a*np.sin(4*t) + 4*c*np.cos(4*t) - 8*b8*np.sin(8*t)
        return (h + 1j * dh) * np.exp(1j * t)

    poly = support_contour(2 * np.pi * np.arange(6000) / 6000)
    nxt = np.roll(poly, -1)
    quotient = (4 * np.pi * 0.5 * np.sum((np.conj(poly) * nxt).imag)
                / np.sum(np.abs(nxt - poly))**2)
    r_direct = hall_boltzmann(support_contour(theta), unit, np.ones(128))
    assert abs(r_direct - quotient) < 1e-5 and r_direct < 1

# Parabolic band plus weak k^4 cos(4 phi), constant relaxation time.
warp = 0.004
radius = np.sqrt(1 / (0.5 + np.sqrt(0.25 + 2 * warp * np.cos(4 * theta))))
k_model = radius * unit
v_model = k_model + 4 * warp * np.conj(k_model)**3
r_model = hall_boltzmann(k_model, v_model / np.abs(v_model), np.abs(v_model))
k4_ratio = (1 - r_model) / (48 * warp**2)
assert abs(k4_ratio - 1) < 0.03     # remainder is of higher order in warp


# ---- hole subbands of a hard-wall well -----------------------------------
def spin_matrices(j):
    m = np.arange(j, -j - 1, -1)
    up = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return ((up + up.T) / 2 + 0j, (up - up.T) / 2j, np.diag(m) + 0j)


def anti(a, b):
    return a @ b + b @ a


def make_well(width, axial=False, split_off=None, nsub=16):
    """Polynomial coefficients of H(kx, ky); optional six-band version.

    Reflection in the mid-plane splits H into two blocks with equal
    energies; one block is kept, so each subband appears once.
    """
    if split_off is None:
        jx, jy, jz = spin_matrices(1.5)
        factor, base = 2.0, 2.5
        extra = np.zeros((4, 4))
        m_total = np.diag(jz).real
    else:
        orb, spin = spin_matrices(1), spin_matrices(0.5)
        jx, jy, jz = [np.kron(o, np.eye(2)) for o in orb]
        ls = sum(np.kron(o, s) for o, s in zip(orb, spin))
        factor, base = 6.0, 4.0
        extra = split_off / 3 * np.eye(6) - 2 * split_off / 3 * ls
        m_total = np.diag(jz + np.kron(np.eye(3), spin[2])).real
    one = np.eye(len(jx))
    n = np.arange(1, nsub + 1)
    kz2 = np.diag((n * np.pi / width)**2)
    kz = np.zeros((nsub, nsub), complex)
    for i in n:
        for j in n:
            if (i + j) % 2:
                kz[i-1, j-1] = -4j * i * j / (width * (i*i - j*j))
    ga, gb = (G2, G3) if not axial else ((G2 + G3) / 2,) * 2
    iso = (G1 + base * G2) * one
    mean = iso - factor / 2 * G2 * (jx @ jx + jy @ jy)
    diff = factor / 2 * ga * (jx @ jx - jy @ jy)
    sub = np.eye(nsub)
    h0 = (KIN * np.kron(kz2, iso - factor * G2 * jz @ jz)
          + np.kron(sub, extra))
    hx = -KIN * factor * G3 * np.kron(kz, anti(jx, jz))
    hy = -KIN * factor * G3 * np.kron(kz, anti(jy, jz))
    hxx = KIN * np.kron(sub, mean - diff)
    hyy = KIN * np.kron(sub, mean + diff)
    hxy = -KIN * factor * gb * np.kron(sub, anti(jx, jy))
    shift = np.rint(1.5 - m_total).astype(int)
    keep = np.flatnonzero(np.add.outer(n - 1, shift).ravel() % 2 == 0)
    return tuple(op[np.ix_(keep, keep)] for op in (h0, hx, hy, hxx, hyy, hxy))


def hamiltonian(well, k):
    h0, hx, hy, hxx, hyy, hxy = well
    x, y = k.real[:, None, None], k.imag[:, None, None]
    return h0 + x*hx + y*hy + x*x*hxx + y*y*hyy + x*y*hxy


def top_band(well, k):
    """Energy and gradient hbar*v of the lowest hole subband."""
    _, hx, hy, hxx, hyy, hxy = well
    x, y = k.real[:, None, None], k.imag[:, None, None]
    energy, vec = np.linalg.eigh(hamiltonian(well, k))
    state = vec[:, :, 0]

    def expect(op):
        return np.sum(np.conj(state) * (op @ state[:, :, None])[:, :, 0],
                      axis=1).real
    return energy[:, 0], (expect(hx + 2*x*hxx + y*hxy)
                          + 1j * expect(hy + 2*y*hyy + x*hxy))


FINE = 128              # points per quarter turn on the main contours


def fermi_contour(well, area, energy=None, quarter=64):
    """Contour of given area, or of given energy above the subband edge.

    Only directions from 0 to 45 degrees are diagonalised; the mirror line
    at 45 degrees and the fourfold axis supply the others.
    """
    edge = np.linalg.eigvalsh(well[0])[0]
    half = quarter // 2
    ray = np.exp(1j * np.pi / 4 * np.arange(half + 1) / half)
    weight = np.ones(half + 1) / half
    weight[[0, -1]] /= 2
    k = np.full(half + 1, np.sqrt(area / np.pi))
    for _ in range(60):
        e, v = top_band(well, k * ray)
        vr = (np.conj(ray) * v).real
        if energy is None:
            target = ((area - np.pi * np.sum(weight * k**2)
                       + 2 * np.pi * np.sum(weight * k * e / vr))
                      / (2 * np.pi * np.sum(weight * k / vr)))
        else:
            target = edge + energy
        step = np.clip((target - e) / vr, -0.2 * k, 0.2 * k)
        k = k + step
        if np.max(np.abs(step)) < 1e-9:
            break
    else:
        raise AssertionError("Fermi contour did not converge")
    e, v = top_band(well, k * ray)

    def complete(z):
        part = np.concatenate([z, 1j * np.conj(z[-2:0:-1])])
        return np.concatenate([t * part for t in (1, 1j, -1, -1j)])
    return complete(k * ray), complete(v), np.mean(e) - edge


def show(label, value, unit_name="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit_name}".rstrip())


# Rough inputs in the regime of a symmetric (001) GaAs hole well.
G1, G2, G3 = 7.0, 2.0, 3.0
WIDTH = 15.0            # nm
DENSITY = 2e11          # cm^-2
HIGH_DENSITY = 3e11     # cm^-2, severe warping, for harder tests
MOBILITY = 5e4          # cm^2/Vs
TEMP = 1.5              # K
FIELD = 0.02            # T
SPLIT_OFF = 0.34        # eV
BARRIER = 0.15          # eV
IMBALANCE = 0.05        # each spin density differs from the mean by this


def area_of(density_cm2):
    return 2 * np.pi**2 * density_cm2 * 1e-14


def constant_tau(a_well, density_cm2):
    kk, vv, _ = fermi_contour(a_well, area_of(density_cm2))
    return hall_curvature(kk, np.abs(vv))


def compare_roads(k, v):
    """Curvature formula against the field equation for three free paths."""
    speed = np.abs(v)
    normal = v / speed
    _, _, turn = geometry(k)
    cos4 = (normal**4).real
    support = (np.conj(normal) * k).real
    eps = 2 * np.sum(support * cos4 * turn) / np.sum(support * turn)
    lam = 2 * np.sum(speed * cos4 * turn) / np.sum(speed * turn)
    l_corner = 1 + 3 * eps * cos4       # longer at the sharp corners
    factors = []
    for l in (speed, np.ones(len(k)), l_corner):
        factors.append(hall_curvature(k, l))
        gap = abs(factors[-1] - hall_boltzmann(k, normal, l))
        assert gap < 1e-5, f"mismatch {gap}, eps {eps}, lam {lam}"
    assert factors[0] < 1 and factors[1] < 1 and factors[2] > 1, factors
    r_strong = hall_boltzmann(k, normal, speed, 100.0)
    assert abs(r_strong - 1) < 1e-3
    return eps, lam, factors, r_strong


well = make_well(WIDTH)
k_hi, v_hi, _ = fermi_contour(well, area_of(HIGH_DENSITY), quarter=FINE)
r_high = compare_roads(k_hi, v_hi)[2]

k_area = area_of(DENSITY)
k, v, e_f = fermi_contour(well, k_area, quarter=FINE)
speed = np.abs(v)
normal = v / speed
area, ds, turn = geometry(k)
eps, lam, (r_tau, r_path, r_corner), r_strong = compare_roads(k, v)

# Tests of the well model at both densities.
axial_well = make_well(WIDTH, axial=True)
large_split = make_well(WIDTH, split_off=100.0)
big_basis = make_well(WIDTH, nsub=24)
basis_values = []
for dens, r_ref in ((HIGH_DENSITY, r_high[0]), (DENSITY, r_tau)):
    # Removing only the warping must restore the value one.
    r_axial = constant_tau(axial_well, dens)
    assert abs(r_axial - 1) < 1e-6, f"axial {r_axial}"
    r_limit = constant_tau(large_split, dens)
    assert abs(r_limit - r_ref) < 1e-3, f"six-band {r_limit}, four {r_ref}"
    r_basis = constant_tau(big_basis, dens)
    assert abs(r_basis - r_ref) < 2e-3, f"basis 24: {r_basis}, 16: {r_ref}"
    basis_values.append(r_basis)

# Deficit proportional to density squared in the low-density limit.
low = [1 - constant_tau(well, dens) for dens in (1e9, 2e9)]
low_ratio = low[1] / low[0]
assert abs(low_ratio / 4 - 1) < 0.05, f"low-density deficits {low}"

# Actual split-off band, and a well widened by the heavy-hole penetration
# depth. The widening understates the effect of a finite barrier: an actual
# 0.15 eV step with the same Luttinger parameters gives r near 0.56.
r_six = constant_tau(make_well(WIDTH, split_off=SPLIT_OFF), DENSITY)
penetration = np.sqrt(KIN * (G1 - 2 * G2) / BARRIER)
r_wide = constant_tau(make_well(WIDTH + 2 * penetration), DENSITY)


# Temperature: Sommerfeld correction of each transport integral at fixed
# chemical potential. Most of the change in r comes from the density shift;
# at fixed density r stays near its zero-temperature value.
def integrals(kk, vv):
    a_k, d_s, trn = geometry(kk)
    return np.array([a_k, 0.5 * np.sum(np.abs(vv)**2 * trn),
                     np.sum(np.abs(vv) * d_s)])


de = 0.01 * e_f
mid = integrals(k, v)
kp, vp, _ = fermi_contour(well, k_area, e_f + de, quarter=FINE)
km, vm, _ = fermi_contour(well, k_area, e_f - de, quarter=FINE)
plus, minus = integrals(kp, vp), integrals(km, vm)
dos_integral = np.sum(ds / speed)
dos_ratio = (plus[0] - minus[0]) / (2 * de) / dos_integral
assert abs(dos_ratio - 1) < 2e-3, f"density-of-states ratio {dos_ratio}"
warm = mid + (np.pi * KB_EV * TEMP)**2 / 6 * (plus - 2*mid + minus) / de**2
r_warm = 4 * warm[0] * warm[1] / warm[2]**2

# Two unequal spin contours with the same relaxation time.
spin_sum = sum(integrals(*fermi_contour(well, k_area * (1 + s))[:2])
               for s in (-IMBALANCE, IMBALANCE))
r_spin = 4 * spin_sum[0] * spin_sum[1] / spin_sum[2]**2

# Next subband: its minimum may lie away from k = 0.
k_line = np.linspace(0, 3 * np.sqrt(k_area / np.pi), 40)
edge = np.linalg.eigvalsh(well[0])[0]
next_min = min(np.linalg.eigvalsh(hamiltonian(well, k_line * d))[:, 1].min()
               for d in (1 + 0j, np.exp(1j * np.pi / 4))) - edge
assert next_min - e_f > 5 * KB_EV * TEMP, f"next subband {next_min}, {e_f}"

# Absolute scales.
mu_si = MOBILITY * 1e-4
path_integral = 2 * area * mu_si * const.hbar / const.e * 1e18
tau_over_hbar = path_integral / np.sum(speed * ds)
free_path = tau_over_hbar * speed
m_cyc = KIN * dos_integral / np.pi
r_field = hall_boltzmann(k, normal, speed, mu_si * FIELD)
hall_coeff = r_tau / (DENSITY * 1e4 * const.e)
k_circle = np.sqrt(area / np.pi)
curv = turn / ds * k_circle
i45 = FINE // 2

print("Inputs (rough, GaAs-type hole well)")
print(f"Luttinger parameters: {G1:.1f} {G2:.1f} {G3:.1f}")
show("Well width", WIDTH, "nm", ".1f")
show("Hole density", DENSITY, "cm^-2", ".2e")
show("Mobility", MOBILITY, "cm^2/Vs", ".2e")
show("Temperature", TEMP, "K", ".1f")
show("Magnetic field", FIELD, "T", ".3f")
print("Analytic contours")
print(f"Window of lam/eps for r<1: {window[0]:.3f} to {window[1]:.3f}")
show("k^4 warping, deficit / (48 eps^2)", k4_ratio)
print("Fermi contour of the example")
show("Fermi energy above subband edge", e_f, "eV", ".5f")
show("Radius of circle of equal area", k_circle, "nm^-1")
show("Cyclotron mass", m_cyc, "electron masses")
for name, i in (("[100]", 0), ("[110]", i45)):
    show(f"k along {name}", abs(k[i]), "nm^-1", ".5f")
    show(f"Free path along {name}, constant tau", free_path[i], "nm", ".1f")
    show(f"Curvature times circle radius, {name}", curv[i])
show("Smallest curvature times circle radius", curv.min())
show("eps", eps, "", ".5f")
show("lam, constant tau", lam, "", ".5f")
print("Hall factor")
show("r, constant tau", r_tau, "", ".5f")
show("r, constant free path", r_path, "", ".5f")
show("r, two-harmonic formula, constant tau", two_harmonic(eps, lam))
show("r, free path longer at corners (lam = 3 eps)", r_corner)
show("r, warping removed, constant tau", r_axial, "", ".6f")
show("r, strong field (mobility*field = 100)", r_strong, "", ".6f")
show("Hall coefficient, constant tau", hall_coeff, "m^2/C", ".1f")
show("Same Hall coefficient", hall_coeff * 1e4, "cm^2/C", ".4e")
show("Density inferred with r = 1", DENSITY / r_tau, "cm^-2", ".4e")
for dens in (5e10, 1e11):
    kk, vv, _ = fermi_contour(well, area_of(dens))
    print(f"p = {dens:.1e} cm^-2: r(constant tau) = "
          f"{hall_curvature(kk, np.abs(vv)):.5f}, r(constant path) = "
          f"{hall_curvature(kk, np.ones(len(kk))):.5f}")
print(f"p = {HIGH_DENSITY:.1e} cm^-2: r(constant tau) = {r_high[0]:.5f}, "
      f"r(constant path) = {r_high[1]:.5f}")
show("Deficit ratio, p = 2e9 to 1e9 cm^-2", low_ratio)
print("Size of neglected effects (constant tau)")
show("r with 24 instead of 16 sine functions", basis_values[1], "", ".5f")
show("Same at the highest density", basis_values[0], "", ".5f")
show(f"r with split-off band at {SPLIT_OFF} eV", r_six, "", ".5f")
show(f"Penetration per side, {BARRIER} eV barrier", penetration, "nm", ".3f")
show("r, well widened by heavy-hole depth (step barrier: far lower)", r_wide, "", ".5f")
show("r, thermal, fixed chemical potential (change mostly density shift)", r_warm, "", ".5f")
show(f"r with spin densities +/-{100*IMBALANCE:.0f}%", r_spin, "", ".5f")
show("Mobility times field", mu_si * FIELD, "", ".3f")
show("r at that field", r_field, "", ".5f")
show("Relaxation time", tau_over_hbar * HBAR_EVS * 1e12, "ps", ".3f")
show("Broadening hbar/tau", 1 / tau_over_hbar, "eV", ".3e")
show("Thermal energy", KB_EV * TEMP, "eV", ".3e")
show("Landau spacing", const.hbar * FIELD / (m_cyc * const.m_e), "eV", ".3e")
show("Next subband minimum above Fermi energy", next_min - e_f, "eV", ".5f")
print("PASS")
```

Output:

```
Inputs (rough, GaAs-type hole well)
Luttinger parameters: 7.0 2.0 3.0
Well width: 15.0 nm
Hole density: 2.00e+11 cm^-2
Mobility: 5.00e+04 cm^2/Vs
Temperature: 1.5 K
Magnetic field: 0.020 T
Analytic contours
Window of lam/eps for r<1: -30.492 to 0.492
k^4 warping, deficit / (48 eps^2): 1.0002
Fermi contour of the example
Fermi energy above subband edge: 0.00282 eV
Radius of circle of equal area: 0.1121 nm^-1
Cyclotron mass: 0.2255 electron masses
k along [100]: 0.10813 nm^-1
Free path along [100], constant tau: 427.8 nm
Curvature times circle radius, [100]: 0.5462
k along [110]: 0.11662 nm^-1
Free path along [110], constant tau: 298.0 nm
Curvature times circle radius, [110]: 1.7314
Smallest curvature times circle radius: 0.5462
eps: -0.03726
lam, constant tau: 0.17538
Hall factor
r, constant tau: 0.90720
r, constant free path: 0.98933
r, two-harmonic formula, constant tau: 0.9131
r, free path longer at corners (lam = 3 eps): 1.0607
r, warping removed, constant tau: 1.000000
r, strong field (mobility*field = 100): 0.999999
Hall coefficient, constant tau: 2831.2 m^2/C
Same Hall coefficient: 2.8312e+07 cm^2/C
Density inferred with r = 1: 2.2046e+11 cm^-2
p = 5.0e+10 cm^-2: r(constant tau) = 0.99845, r(constant path) = 0.99977
p = 1.0e+11 cm^-2: r(constant tau) = 0.99087, r(constant path) = 0.99877
p = 3.0e+11 cm^-2: r(constant tau) = 0.41913, r(constant path) = 0.92798
Deficit ratio, p = 2e9 to 1e9 cm^-2: 4.0257
Size of neglected effects (constant tau)
r with 24 instead of 16 sine functions: 0.90716
Same at the highest density: 0.41865
r with split-off band at 0.34 eV: 0.88402
Penetration per side, 0.15 eV barrier: 0.873 nm
r, well widened by heavy-hole depth (step barrier: far lower): 0.75832
r, thermal, fixed chemical potential (change mostly density shift): 0.90421
r with spin densities +/-5%: 0.90703
Mobility times field: 0.100
r at that field: 0.91359
Relaxation time: 6.241 ps
Broadening hbar/tau: 1.055e-04 eV
Thermal energy: 1.293e-04 eV
Landau spacing: 1.027e-05 eV
Next subband minimum above Fermi energy: 0.00608 eV
PASS
```
